# MP2 Second Derivatives: Symmetric and Asymmetric Forms, Responses and Costs: verification in Python

```python
# RESULT UNDER TEST: the symmetric, mixed and asymmetric formulas for MP2
# second derivatives agree with each other and with finite differences of
# independently converged MP2 energies.
# System: hydrogen fluoride, cc-pVDZ, all electrons correlated.
# Perturbations: R = bond length (F fixed at the origin, H on +z),
#                F = uniform electric field along +z.
# A Hamiltonian is a tuple (scalar, h_pq, <pq||rs>) in spin orbitals.
# kappa = orbital response, t = amplitude response, z = response of the
# multiplier that enforces the Hartree-Fock (Brillouin) condition.
# Algebra is in atomic units; printed values use eV, angstrom, e and V.
import numpy as np
from scipy.constants import physical_constants
from pyscf import gto, scf, mp, lib

lib.num_threads(1)
EV = physical_constants['Hartree energy in eV'][0]
ANG = physical_constants['Bohr radius'][0] * 1e10
R0 = 0.92 / ANG


def molecule(R):
    return gto.M(atom=[['F', (0, 0, 0)], ['H', (0, 0, R)]], unit='Bohr',
                 basis='cc-pvdz', verbose=0)


def run_scf(R, field, dm0=None):
    mol = molecule(R)
    hcore = scf.hf.get_hcore(mol) + field * mol.intor('int1e_r')[2]
    mf = scf.RHF(mol)
    mf.chkfile = None
    mf.get_hcore = lambda *args: hcore
    mf.conv_tol, mf.conv_tol_grad = 1e-11, 1e-10
    mf.kernel(dm0)
    return mf


reference = run_scf(R0, 0.0)
C0, dm_start = reference.mo_coeff, reference.make_rdm1()


def energies(R, field):
    """Total HF and MP2 energies, with the proton-field energy included."""
    mf = run_scf(R, field, dm_start)
    e_corr = mp.MP2(mf).kernel()[0]
    e_hf = mf.e_tot - field * R
    return np.array([e_hf, e_hf + e_corr])


# ---------- explicit integral derivatives in orthonormalized orbitals ------
def spatial_integrals(R):
    mol = molecule(R)
    w, V = np.linalg.eigh(C0.T @ mol.intor('int1e_ovlp') @ C0)
    C = C0 @ (V * w**-0.5) @ V.T
    eri = mol.intor('int2e')
    for _ in range(4):
        eri = np.tensordot(eri, C, axes=(0, 0))
    return (mol.energy_nuc(), C.T @ scf.hf.get_hcore(mol) @ C, eri,
            C.T @ mol.intor('int1e_r')[2] @ C)


def spin_one(h):
    return np.kron(h, np.eye(2))


def spin_two(eri):
    m = eri.shape[0]
    big = np.zeros((m, 2) * 4)
    for s in range(2):
        for u in range(2):
            big[:, s, :, s, :, u, :, u] = eri
    phys = big.reshape((2 * m,) * 4).transpose(0, 2, 1, 3)
    return phys - phys.transpose(0, 1, 3, 2)


W1 = np.array([1, -8, 0, 8, -1]) / 12.0
W2 = np.array([-1, 16, -30, 16, -1]) / 12.0
step = 0.01
points = [spatial_integrals(R0 + k * step) for k in range(-2, 3)]


def stencil(weights, k):
    return sum(w * p[k] for w, p in zip(weights, points))


def to_spin(e, h, eri):
    return (e, spin_one(h), spin_two(eri))


H0 = to_spin(*points[2][:3])
no_g = np.zeros_like(H0[2])
H1 = {'R': to_spin(*[stencil(W1, k) / step for k in range(3)]),
      'F': (-R0, spin_one(points[2][3]), no_g)}
H2 = {'RR': to_spin(*[stencil(W2, k) / step**2 for k in range(3)]),
      'RF': (-1.0, spin_one(stencil(W1, 3) / step), no_g),
      'FF': (0.0, np.zeros_like(H0[1]), no_g)}
H2['FR'] = H2['RF']

n = H0[1].shape[0]
o = molecule(R0).nelectron
v = n - o


# ---------- building blocks ------------------------------------------------
def fock(H):
    return H[1] + np.einsum('pkqk->pq', H[2][:, :o, :, :o])


def rotate(k, H):
    """First-order change of all integrals under the rotation k[a,i]."""
    K = np.zeros((n, n))
    K[o:, :o], K[:o, o:] = k, -k.T
    g = sum(np.moveaxis(np.tensordot(H[2], K, axes=(ax, 0)), -1, ax)
            for ax in range(4))
    return (0.0, K.T @ H[1] + H[1] @ K, g)


def residual(H, t):
    """<ij||ab> plus the Fock dressing of the amplitudes t[i,j,a,b]."""
    f = fock(H)
    x = np.einsum('ac,ijcb->ijab', f[o:, o:], t, optimize=True)
    y = np.einsum('ki,kjab->ijab', f[:o, :o], t, optimize=True)
    return (H[2][:o, :o, o:, o:] + x - x.transpose(0, 1, 3, 2)
            - y + y.transpose(1, 0, 2, 3))


def density(lin, t, s, z, ref):
    """Density pair; s=t/2, ref=1: zeroth order; s=lin=dt, ref=0: response."""
    P, d = np.zeros((n, n)), np.diag((np.arange(n) < o) * 1.0)
    X = np.tensordot(t, s, axes=([0, 1, 3], [0, 1, 3]))
    Y = np.tensordot(t, s, axes=([1, 2, 3], [1, 2, 3]))
    P[o:, o:], P[:o, :o] = 0.5 * (X + X.T), -0.5 * (Y + Y.T)
    P[o:, :o], P[:o, o:] = 0.5 * z, 0.5 * z.T
    B = np.einsum('pr,qs->pqrs', P + 0.5 * ref * d, d)
    B = B + B.transpose(1, 0, 3, 2)
    G = B - B.transpose(0, 1, 3, 2)
    G[:o, :o, o:, o:] += lin
    G[o:, o:, :o, :o] += lin.transpose(2, 3, 0, 1)
    return (ref, P + ref * d, G)


def value(H, D):
    return D[0] * H[0] + np.sum(H[1] * D[1]) + 0.25 * np.vdot(H[2], D[2])


def general_fock(H, D):
    return 2 * H[1] @ D[1] + np.tensordot(H[2], D[2],
                                          axes=([1, 2, 3], [1, 2, 3]))


def gradient(H, D):
    F = general_fock(H, D)
    return F[o:, :o] - F[:o, o:].T


# ---------- zeroth-order amplitudes and multipliers ------------------------
eps = np.diag(fock(H0))
eo, ev = eps[:o], eps[o:]
gap = (ev[None, None, :, None] + ev[None, None, None, :]
       - eo[:, None, None, None] - eo[None, :, None, None])
t0 = -H0[2][:o, :o, o:, o:] / gap
zero_t, zero_z = np.zeros_like(t0), np.zeros((v, o))

A = (H0[2][o:, o:, :o, :o].transpose(0, 2, 1, 3)
     + H0[2][o:, :o, :o, o:].transpose(0, 2, 3, 1)).reshape(v * o, v * o)
A = A + np.diag((ev[:, None] - eo[None, :]).ravel())
A_inv = np.linalg.inv(A)


def solve(rhs):
    return (A_inv @ rhs.ravel()).reshape(v, o)


trial = np.random.default_rng(1).normal(size=(v, o))
assert np.allclose(fock(rotate(trial, H0))[o:, :o].ravel(),
                   A @ trial.ravel(), atol=1e-7)
assert np.allclose(A, A.T, atol=1e-9)
assert np.linalg.eigvalsh(A)[0] > 0

z0 = solve(-gradient(H0, density(t0, t0, t0 / 2, zero_z, 1.0)))
D0 = density(t0, t0, t0 / 2, z0, 1.0)
D_hf = density(zero_t, zero_t, zero_t, zero_z, 1.0)
F0 = general_fock(H0, D0)
# Stationarity to every rotation, also inside the occupied and virtual spaces
asymmetry = np.max(np.abs(F0 - F0.T))
assert asymmetry < 1e-7

# ---------- first-order responses ------------------------------------------
response, Gx, Grot, Gamp, Rx, Rrot = {}, {}, {}, {}, {}, {}
for p in 'RF':
    kap = solve(-fock(H1[p])[o:, :o])
    turned = rotate(kap, H0)
    Gx[p], Grot[p] = gradient(H1[p], D0), gradient(turned, D0)
    Rx[p] = residual(H1[p], t0)
    Rrot[p] = residual(turned, t0)
    dt = -(Rx[p] + Rrot[p]) / gap
    Gamp[p] = gradient(H0, density(dt, t0, dt, zero_z, 0.0))
    response['kappa', p], response['t', p] = kap, dt
    response['z', p] = solve(-(Gx[p] + Grot[p] + Gamp[p]))

# The order of the two orbital rotations must not matter
assert abs(np.sum(response['kappa', 'R'] * Grot['F'])
           - np.sum(response['kappa', 'F'] * Grot['R'])) < 1e-7

used = set()


def use(kind, p):
    used.add((kind, p))
    return response[kind, p]


# Each form returns [explicit, orbital, amplitude, multiplier] parts.
def symmetric(a, b, sk=1.0, st=1.0):
    """sk and st scale the orbital and amplitude responses (error study)."""
    ka, kb = sk * use('kappa', a), sk * use('kappa', b)
    ta, tb = st * use('t', a), st * use('t', b)
    orb = np.sum(ka * Gx[b] + kb * Gx[a] + sk * ka * Grot[b])
    Ra, Rb = Rx[a] + sk * Rrot[a], Rx[b] + sk * Rrot[b]
    amp = 0.5 * np.sum(tb * Ra + ta * Rb + ta * gap * tb)
    return np.array([value(H2[a + b], D0), orb, amp, 0.0])


def mixed(a, b):
    ka, kb, tb = use('kappa', a), use('kappa', b), use('t', b)
    orb = np.sum(ka * (Gx[b] + Grot[b]) + kb * Gx[a])
    amp = (value(H1[a], density(tb, t0, tb, zero_z, 0.0))
           + np.sum(ka * Gamp[b]))
    return np.array([value(H2[a + b], D0), orb, amp, 0.0])


def asymmetric(a, b, st=1.0):
    kb, tb, zb = use('kappa', b), st * use('t', b), use('z', b)
    amp = value(H1[a], density(tb, t0, tb, zero_z, 0.0))
    return np.array([value(H2[a + b], D0), np.sum(kb * Gx[a]), amp,
                     np.sum(zb * fock(H1[a])[o:, :o])])


# ---------- finite differences of converged energies -----------------------
hR, hF = 0.02, 0.005
E = {}
for i in range(-2, 3):
    for j in range(-2, 3):
        if i == 0 or j == 0 or abs(i) == abs(j):
            E[i, j] = energies(R0 + i * hR, j * hF)
rng = range(-2, 3)


def cross(m):
    return (E[m, m] - E[m, -m] - E[-m, m] + E[-m, -m]) / (4 * m * m * hR * hF)


fd = {'R': sum(w * E[i, 0] for w, i in zip(W1, rng)) / hR,
      'F': sum(w * E[0, i] for w, i in zip(W1, rng)) / hF,
      'RR': sum(w * E[i, 0] for w, i in zip(W2, rng)) / hR**2,
      'FF': sum(w * E[0, i] for w, i in zip(W2, rng)) / hF**2,
      'RF': (4 * cross(1) - cross(2)) / 3}

# Tolerance 2e-5 au covers stencil truncation and SCF noise over step squared
assert abs(value(H0, D0) - E[0, 0][1]) < 1e-8
for p in 'RF':
    assert abs(value(H1[p], D0) - fd[p][1]) < 2e-5
sym, asy, mix, hf2 = {}, {}, {}, {}
for pair in ('RR', 'RF', 'FR', 'FF'):
    a, b = pair
    sym[pair], asy[pair] = symmetric(a, b), asymmetric(a, b)
    mix[pair] = mixed(a, b)
    hf2[pair] = (value(H2[pair], D_hf)
                 + np.sum(response['kappa', b] * gradient(H1[a], D_hf)))
    numeric = fd['RF' if pair == 'FR' else pair]
    assert abs(hf2[pair] - numeric[0]) < 2e-5
    for form in (sym, asy, mix):
        assert abs(form[pair].sum() - numeric[1]) < 2e-5
        assert abs(form[pair].sum() - sym[pair].sum()) < 1e-6

# ---------- which responses each form really reads -------------------------
touched = {}
for name, form in (('symmetric', symmetric), ('mixed', mixed),
                   ('asymmetric', asymmetric)):
    used.clear()
    form('R', 'F')
    touched[name] = set(used)
assert all(p == 'F' for _, p in touched['asymmetric'])
assert all(kind != 'z' for kind, _ in touched['symmetric'])

# ---------- effect of errors in the responses ------------------------------
d = 0.01
exact = sym['RR'].sum()
t_sym = [symmetric('R', 'R', st=1 + s * d).sum() - exact for s in (1, -1)]
t_asy = [asymmetric('R', 'R', st=1 + s * d).sum() - exact for s in (1, -1)]
k_sym = [symmetric('R', 'R', sk=1 + s * d).sum() - exact for s in (1, -1)]
zAk = response['z', 'R'].ravel() @ A @ response['kappa', 'R'].ravel()
k_fix = [e + 2 * s * d * zAk for e, s in zip(k_sym, (1, -1))]
assert abs(t_sym[0] - t_sym[1]) < 1e-8           # even: quadratic error
assert abs(t_asy[0] + t_asy[1]) < 1e-6           # odd: linear error
assert abs(k_sym[0] - k_sym[1] + 4 * d * zAk) < 1e-8
assert abs(k_fix[0] - k_fix[1]) < 1e-8           # linear part removed

# ---------- output ---------------------------------------------------------
uRR, uFF = EV / ANG**2, ANG**2 / EV
print(f"bond length (chosen)                    {R0*ANG:.4f} angstrom")
print(f"occupied, virtual spin orbitals         {o}, {v}")
print(f"orbital-response unknowns o*v           {o*v}")
print(f"dressing products o^2v^3 + o^3v^2       {o**2*v**3 + o**3*v**2}")
print(f"energy steps: bond {hR*ANG:.5f} angstrom, "
      f"field {hF*EV/ANG:.4f} V/angstrom")
print(f"HF total energy                         {E[0,0][0]*EV:.5f} eV")
print(f"MP2 correlation energy                  "
      f"{(E[0,0][1]-E[0,0][0])*EV:.5f} eV")
print(f"MP2 dE/dR, Lagrangian                   "
      f"{value(H1['R'], D0)*EV/ANG:.5f} eV/angstrom")
print(f"MP2 dE/dR, finite difference            "
      f"{fd['R'][1]*EV/ANG:.5f} eV/angstrom")
print(f"MP2 dipole -dE/dF, Lagrangian           "
      f"{-value(H1['F'], D0)*ANG:.5f} e angstrom")
print(f"MP2 dipole, finite difference           "
      f"{-fd['F'][1]*ANG:.5f} e angstrom")
for label, pair, unit, text in (
        ('force constant', 'RR', uRR, 'eV/angstrom^2'),
        ('dipole derivative', 'RF', -1.0, 'e'),
        ('polarizability', 'FF', -uFF, 'e angstrom^2/V')):
    print(f"{label}, HF response: {hf2[pair]*unit:.5f} {text}")
    for name, form in (('symmetric', sym), ('mixed', mix),
                       ('asymmetric', asy)):
        print(f"{label}, MP2 {name}: {form[pair].sum()*unit:.5f} {text}")
    print(f"{label}, MP2 finite difference: {fd[pair][1]*unit:.5f} {text}")
print(f"dipole derivative, asymmetric, roles swapped: "
      f"{-asy['FR'].sum():.5f} e")
print(f"force constant in atomic units: {exact:.6f} hartree/bohr^2")
print("force-constant parts: explicit, orbital, amplitude, multiplier")
for name, form in (('symmetric', sym), ('mixed', mix), ('asymmetric', asy)):
    print(f"  {name}: " + ", ".join(f"{x*uRR:.4f}" for x in form['RR'])
          + " eV/angstrom^2")
print("responses read for d2E/dRdF (R = row, F = column)")
for name, entries in touched.items():
    print(f"  {name}: " + ", ".join(k + '^' + p for k, p in sorted(entries)))
rows, cols = 3 * 10, 3
print(f"iterative solves, {rows} nuclear x {cols} field block; full Hessian")
for name, entries in touched.items():
    linear = [(k, p) for k, p in entries if k != 't']
    block = sum(rows if p == 'R' else cols for _, p in linear)
    full = rows * len({k for k, _ in linear})
    print(f"  {name}: {block}; {full}")
print("force-constant error from +1% and -1% error in one kind of response, others kept exact, eV/angstrom^2")
for label, err in (('amplitudes, symmetric', t_sym),
                   ('amplitudes, asymmetric', t_asy),
                   ('orbitals, symmetric', k_sym),
                   ('orbitals, symmetric + residual terms', k_fix)):
    print(f"  {label}: {err[0]*uRR:.6f}, {err[1]*uRR:.6f}")
print("OK")
```

Printed output:

```
bond length (chosen)                    0.9200 angstrom
occupied, virtual spin orbitals         10, 28
orbital-response unknowns o*v           280
dressing products o^2v^3 + o^3v^2       2979200
energy steps: bond 0.01058 angstrom, field 0.2571 V/angstrom
HF total energy                         -2721.66350 eV
MP2 correlation energy                  -5.54867 eV
MP2 dE/dR, Lagrangian                   0.03987 eV/angstrom
MP2 dE/dR, finite difference            0.03993 eV/angstrom
MP2 dipole -dE/dF, Lagrangian           0.38434 e angstrom
MP2 dipole, finite difference           0.38434 e angstrom
force constant, HF response: 60.55285 eV/angstrom^2
force constant, MP2 symmetric: 60.95413 eV/angstrom^2
force constant, MP2 mixed: 60.95413 eV/angstrom^2
force constant, MP2 asymmetric: 60.95413 eV/angstrom^2
force constant, MP2 finite difference: 60.95408 eV/angstrom^2
dipole derivative, HF response: 0.41689 e
dipole derivative, MP2 symmetric: 0.33722 e
dipole derivative, MP2 mixed: 0.33722 e
dipole derivative, MP2 asymmetric: 0.33722 e
dipole derivative, MP2 finite difference: 0.33722 e
polarizability, HF response: 0.04165 e angstrom^2/V
polarizability, MP2 symmetric: 0.04292 e angstrom^2/V
polarizability, MP2 mixed: 0.04292 e angstrom^2/V
polarizability, MP2 asymmetric: 0.04292 e angstrom^2/V
polarizability, MP2 finite difference: 0.04292 e angstrom^2/V
dipole derivative, asymmetric, roles swapped: 0.33722 e
force constant in atomic units: 0.627270 hartree/bohr^2
force-constant parts: explicit, orbital, amplitude, multiplier
  symmetric: 1647.1070, -1559.8301, -26.3228, 0.0000 eV/angstrom^2
  mixed: 1647.1070, -1559.8301, -26.3228, 0.0000 eV/angstrom^2
  asymmetric: 1647.1070, -1563.3373, -21.5889, -1.2268 eV/angstrom^2
responses read for d2E/dRdF (R = row, F = column)
  symmetric: kappa^F, kappa^R, t^F, t^R
  mixed: kappa^F, kappa^R, t^F
  asymmetric: kappa^F, t^F, z^F
iterative solves, 30 nuclear x 3 field block; full Hessian
  symmetric: 33; 30
  mixed: 33; 30
  asymmetric: 6; 60
force-constant error from +1% and -1% error in one kind of response, others kept exact, eV/angstrom^2
  amplitudes, symmetric: 0.002632, 0.002632
  amplitudes, asymmetric: -0.215889, 0.215889
  orbitals, symmetric: 0.132149, 0.181220
  orbitals, symmetric + residual terms: 0.156684, 0.156684
OK
```
